# Lateral Diffusion Loss of Uniform Trapped Charge Under a Gate: test program

```python
"""Charge initially uniform on |x| < L/2 diffuses on an unbounded line.
Result under test, with a = L/(2 sqrt(D t)):
  fraction under gate F = erf(a) - (1 - exp(-a^2))/(a sqrt(pi)),
  early loss 1 - F -> 2 sqrt(D t/pi)/L, with an exponentially small error.
D: diffusivity, t: time, L: gate length. The device example uses nm, s, eV, K.
It also estimates self-repulsion, discrete hops, neighbours and tunnelling.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import erf, erfc


def fraction(spread, length):
    """Derived remaining fraction; spread = D t."""
    a = length / (2 * np.sqrt(spread))
    return erf(a) + np.expm1(-a * a) / (a * np.sqrt(np.pi))


def early_loss(spread, length):
    return 2 * np.sqrt(spread / np.pi) / length


def green(x, spread):
    return np.exp(-x * x / (4 * spread)) / np.sqrt(4 * np.pi * spread)


# The point-source solution obeys the diffusion equation and keeps its norm.
xs = sp.symbols("x", real=True)
ts, ds = sp.symbols("t D", positive=True)
gs = sp.exp(-xs**2 / (4 * ds * ts)) / sp.sqrt(4 * sp.pi * ds * ts)
assert sp.simplify(sp.diff(gs, ts) - ds * sp.diff(gs, xs, 2)) == 0
assert abs(quad(lambda x: green(x, 0.2), -np.inf, np.inf)[0] - 1) < 1e-8

# Remaining fraction from its definition: source integral, then gate average.
for spread in (0.01, 0.1, 1.0, 10.0):
    direct = dblquad(lambda y, x: green(x - y, spread),
                     -0.5, 0.5, -0.5, 0.5, epsabs=1e-10)[0]
    overlap = 2 * quad(lambda x: (1 - x) * green(x, spread), 0, 1)[0]
    assert abs(direct - fraction(spread, 1.0)) < 1e-8
    assert abs(direct - overlap) < 1e-8

# Density profile and edge flux from the source integral.
def density(x, spread):
    return quad(lambda y: green(x - y, spread), -0.5, 0.5, epsabs=1e-12)[0]


for spread in (0.02, 0.2):
    for x in (0.0, 0.3, 0.7):
        root = np.sqrt(4 * spread)
        profile = (erf((0.5 - x) / root) + erf((0.5 + x) / root)) / 2
        assert abs(density(x, spread) - profile) < 1e-9
    h = 1e-3
    slope = (density(0.5 + h, spread) - density(0.5 - h, spread)) / (2 * h)
    flux = (1 - np.exp(-1 / (4 * spread))) / np.sqrt(4 * np.pi * spread)
    assert abs(-slope - flux) < 1e-4

# Remainder of the early law, with the loss taken from its definition.
for a in (1.5, 2.0, 3.0):
    spread = 1 / (4 * a * a)
    direct = dblquad(lambda y, x: green(x - y, spread),
                     -0.5, 0.5, -0.5, 0.5, epsabs=1e-12, epsrel=1e-12)[0]
    gap = early_loss(spread, 1.0) - (1 - direct)
    tail = quad(erfc, a, np.inf, epsabs=1e-14)[0] / a
    assert abs(gap - tail) < 1e-9
    assert 0 < gap < np.exp(-a * a) / (2 * np.sqrt(np.pi) * a**3)

# Late limit, again from the definition.
late = dblquad(lambda y, x: green(x - y, 100.0), -0.5, 0.5, -0.5, 0.5)[0]
assert abs(late * 2 * np.sqrt(np.pi * 100.0) - 1) < 1e-3

# Rough typical parameters of a vertical NAND charge-trap cell.
gate, pitch = 30.0, 50.0                 # nm
depth, temp = 1.45, 358.0                # eV, K
hop, attempt = 2.5, 1e13                 # nm, 1/s
years = 10.0
time = years * const.year                # s
tunnel_ox, block_ox, nitride = 6.0, 7.0, 5.0   # nm
eps_ox, eps_nit = 3.9, 7.5
sheet = 5e12                             # electrons per cm2
offset, mass_ox = 1.05, 0.42             # eV, electron masses
k_ev = const.k / const.e
kt = k_ev * temp


def diffusivity(energy, temperature):
    rate = attempt * np.exp(-energy / (k_ev * temperature))
    return rate * hop**2 / 6


diff = diffusivity(depth, temp)
dt = diff * time
hop_rate = attempt * np.exp(-depth / kt)
loss = 1 - fraction(dt, gate)

# Discrete hops: master equation for the displacement along one axis.
half = 40
size = 2 * half + 1
gen = np.zeros((size, size))
for i in range(size):
    gen[i, i] = -hop_rate / 3
    gen[(i + 1) % size, i] += hop_rate / 6
    gen[(i - 1) % size, i] += hop_rate / 6
prob = expm(gen * time)[:, half]
shift = (np.arange(size) - half) * hop
assert abs(np.sum(prob * shift**2) / (2 * dt) - 1) < 1e-6
loss_hops = 1 - np.sum(prob * np.maximum(0, 1 - np.abs(shift) / gate))

# Potential of a sheet between grounded planes (oxide-equivalent distances).
half_nit = nitride / 2 * eps_ox / eps_nit
d1, d2 = tunnel_ox + half_nit, block_ox + half_nit


def kernel(k):
    """Permittivity times potential per unit sheet charge, in nm."""
    k = np.asarray(k, dtype=float)
    q = np.where(k == 0, 1.0, k)
    val = (np.expm1(-2 * q * d1) * np.expm1(-2 * q * d2)
           / (-2 * q * np.expm1(-2 * q * (d1 + d2))))
    return np.where(k == 0, d1 * d2 / (d1 + d2), val)


# Check the kernel by a finite-difference solution across the stack.
step = 0.1
n1, n2 = round(d1 / step), round(d2 / step)
assert abs(n1 * step - d1) < 1e-9 and abs(n2 * step - d2) < 1e-9
nodes = n1 + n2 - 1
for k in (0.0, 0.3, 1.0):
    mat = (np.diag(np.full(nodes, 2 / step**2 + k * k))
           - np.diag(np.full(nodes - 1, 1 / step**2), 1)
           - np.diag(np.full(nodes - 1, 1 / step**2), -1))
    source = np.zeros(nodes)
    source[n1 - 1] = 1 / step
    phi = np.linalg.solve(mat, source)[n1 - 1]
    assert abs(phi / float(kernel(k)) - 1) < 3e-3


def field_scale(density_cm2):
    """Sheet charge over permittivity, in V/nm."""
    return const.e * density_cm2 * 1e4 / (const.epsilon_0 * eps_ox) * 1e-9


def drift_loss(density_cm2, dx):
    """Loss with self-repulsion, by finite volumes on a wide periodic line."""
    cells = round(240 / dx)
    x = (np.arange(cells) + 0.5) * dx - 120
    under = np.abs(x) < gate / 2
    n = under.astype(float)
    resp = (kernel(2 * np.pi * np.fft.rfftfreq(cells, dx))
            * field_scale(density_cm2) / kt)

    def rate(n):
        u = np.fft.irfft(resp * np.fft.rfft(n), cells)
        nr, ur = np.roll(n, -1), np.roll(u, -1)
        flow = -((nr - n) + 0.5 * (nr + n) * (ur - u)) / dx
        return (np.roll(flow, 1) - flow) / dx

    steps = int(np.ceil(dt / (0.1 * dx * dx)))
    h = dt / steps
    for _ in range(steps):
        r1 = rate(n)
        r2 = rate(n + h * r1)
        n = n + 0.5 * h * (r1 + r2)
    assert n.min() > -1e-3
    return 1 - n[under].sum() * dx / gate


# Without charge the solver must return the derived diffusion loss.
loss_grid = drift_loss(0.0, 0.25)
assert abs(loss_grid - loss) < 5e-4
drift = {s: drift_loss(s, 0.25) for s in (1e10, 1e11, 1e12, sheet)}
assert abs(drift_loss(sheet, 0.5) - drift[sheet]) < 0.01
series = [loss_grid] + list(drift.values())
assert all(b > a for a, b in zip(series, series[1:]))

potential = field_scale(sheet) * float(kernel(0.0))      # V
sheet_limit = sheet * kt / potential                     # 1/cm2

# Charge returned by two equally filled neighbours, linear diffusion.
def neighbour_density(x):
    r = np.sqrt(4 * dt)
    return 0.5 * (erfc((pitch - gate / 2 - x) / r)
                  - erfc((pitch + gate / 2 - x) / r))


returned = 2 * quad(neighbour_density, -gate / 2, gate / 2,
                    epsabs=1e-13, limit=200)[0] / gate

# WKB tunnelling from a trap at the oxide face, barrier tilted by the charge.
drop = potential * tunnel_ox / d1


def decay(z):
    barrier = depth + offset - drop * z / tunnel_ox
    return np.sqrt(2 * mass_ox * const.m_e * barrier * const.e) / const.hbar


action = 2 * quad(decay, 0, tunnel_ox)[0] * 1e-9
tunnel_loss = -np.expm1(-attempt * np.exp(-action) * time)
occupancy = sheet / (nitride * 1e-7 / (hop * 1e-7)**3)

# Times to given losses.
t10 = np.pi * (0.1 * gate)**2 / (4 * diff)
loss_t10 = 1 - fraction(diff * t10, gate)
assert abs(loss_t10 - 0.1) < 1e-6
x_half = brentq(lambda x: fraction(x * x, 1.0) - 0.5, 0.1, 2.0)
t_half = (x_half * gate)**2 / diff

print("sqrt(Dt)/L: exact loss, early law (no unit)")
for x in (0.1, 0.2, 0.3, 0.5, 1.0, 3.0):
    print(f"  {x:.1f}: {1-fraction(x*x, 1.0):.6f}, {early_loss(x*x, 1.0):.6f}")
print(f"sqrt(Dt)/L at half loss = {x_half:.4f}")
print(f"gate length = {gate:.0f} nm, pitch = {pitch:.0f} nm")
print(f"trap depth = {depth:.2f} eV, temperature = {temp:.0f} K")
print(f"hop length = {hop:.1f} nm, attempt rate = {attempt:.0e} 1/s")
print(f"storage time = {years:.0f} years = {time:.4e} s")
print(f"kT = {kt:.5f} eV")
print(f"hop rate = {hop_rate:.3e} 1/s")
print(f"mean number of hops = {hop_rate*time:.2f}")
print(f"D = {diff:.3e} nm2/s = {diff*1e-14:.3e} cm2/s")
print(f"Dt = {dt:.3f} nm2, sqrt(Dt) = {np.sqrt(dt):.3f} nm")
print(f"a = L/(2 sqrt(Dt)) = {gate/(2*np.sqrt(dt)):.3f}")
print(f"exact diffusion loss = {100*loss:.3f} %")
print(f"early-law loss = {100*early_loss(dt, gate):.3f} %")
print(f"early law minus exact = {early_loss(dt, gate)-loss:.1e}")
print(f"continuum-diffusion time to 10 % loss = {t10/const.year:.2f} years")
print(f"time to 50 % loss = {t_half/const.year:.1f} years")
# At 328 K and at 1.55 eV the mean number of hops is only 0.17 and 0.48, so
# continuum diffusion fails: discrete hops give losses of 0.45 % and 1.2 %.
print("other conditions, same time: continuum loss (too high below one hop), early law")
for energy, kelvin in ((1.45, 328.0), (1.35, 358.0), (1.55, 358.0)):
    s = diffusivity(energy, kelvin) * time
    print(f"  {energy:.2f} eV, {kelvin:.0f} K: {100*(1-fraction(s, gate)):.2f} %,"
          f" {100*early_loss(s, gate):.2f} %")
print(f"tunnel oxide, nitride, blocking oxide = "
      f"{tunnel_ox:.0f}, {nitride:.0f}, {block_ox:.0f} nm")
print(f"relative permittivity: oxide {eps_ox}, nitride {eps_nit}")
print(f"oxide-equivalent d1, d2 = {d1:.1f}, {d2:.1f} nm")
print(f"programmed sheet density = {sheet:.1e} 1/cm2")
print(f"wide-sheet potential = {potential:.3f} V")
print(f"potential energy over kT = {potential/kt:.1f}")
print(f"density where that ratio is 1 = {sheet_limit:.2e} 1/cm2")
print(f"grid loss without repulsion = {100*loss_grid:.3f} %")
print("continuum loss with self-repulsion, empty neighbours, by sheet density")
for s, value in drift.items():
    print(f"  {s:.0e} 1/cm2: {100*value:.2f} %")
print(f"loss with discrete hops = {100*loss_hops:.3f} %")
print(f"returned by filled neighbours, continuum diffusion = {100*returned:.1e} %")
print(f"oxide band offset = {offset:.2f} eV, mass = {mass_ox:.2f} m_e")
print(f"potential drop in tunnel oxide = {drop:.3f} V")
print(f"WKB exponent = {action:.2f}")
print(f"worst-trap tunnelling loss = {100*tunnel_loss:.1e} %")
print(f"share of trap sites filled = {100*occupancy:.1f} %")
print("OK")
```

It prints:

```
sqrt(Dt)/L: exact loss, early law (no unit)
  0.1: 0.112838, 0.112838
  0.2: 0.225647, 0.225676
  0.3: 0.335888, 0.338514
  0.5: 0.513935, 0.564190
  1.0: 0.729097, 1.128379
  3.0: 0.906401, 3.385138
sqrt(Dt)/L at half loss = 0.4809
gate length = 30 nm, pitch = 50 nm
trap depth = 1.45 eV, temperature = 358 K
hop length = 2.5 nm, attempt rate = 1e+13 1/s
storage time = 10 years = 3.1536e+08 s
kT = 0.03085 eV
hop rate = 3.868e-08 1/s
mean number of hops = 12.20
D = 4.029e-08 nm2/s = 4.029e-22 cm2/s
Dt = 12.707 nm2, sqrt(Dt) = 3.565 nm
a = L/(2 sqrt(Dt)) = 4.208
exact diffusion loss = 13.407 %
early-law loss = 13.407 %
early law minus exact = 7.1e-11
continuum-diffusion time to 10 % loss = 5.56 years
time to 50 % loss = 163.8 years
other conditions, same time: continuum loss (too high below one hop), early law
  1.45 eV, 328 K: 1.56 %, 1.56 %
  1.35 eV, 358 K: 57.80 %, 67.80 %
  1.55 eV, 358 K: 2.65 %, 2.65 %
tunnel oxide, nitride, blocking oxide = 6, 5, 7 nm
relative permittivity: oxide 3.9, nitride 7.5
oxide-equivalent d1, d2 = 7.3, 8.3 nm
programmed sheet density = 5.0e+12 1/cm2
wide-sheet potential = 0.901 V
potential energy over kT = 29.2
density where that ratio is 1 = 1.71e+11 1/cm2
grid loss without repulsion = 13.403 %
continuum loss with self-repulsion, empty neighbours, by sheet density
  1e+10 1/cm2: 13.54 %
  1e+11 1/cm2: 14.78 %
  1e+12 1/cm2: 24.96 %
  5e+12 1/cm2: 44.62 %
loss with discrete hops = 12.972 %
returned by filled neighbours, continuum diffusion = 2.8e-04 %
oxide band offset = 1.05 eV, mass = 0.42 m_e
potential drop in tunnel oxide = 0.741 V
WKB exponent = 58.07
worst-trap tunnelling loss = 1.9e-02 %
share of trap sites filled = 15.6 %
OK
```
